# Valence shells of roentgenium, copernicium and flerovium in two-component Hartree–Fock theory: a numerical check

```python
# Result under test: in two-component Hartree-Fock theory Rg prefers 6d^9 7s^2 to
# 6d^10 7s^1, Cn loses a 6d5/2 electron first, and Fl has a nearly pure 7p1/2^2 shell.
# Symbols: kappa = relativistic angular quantum number (j = |kappa|-1/2), l = orbital
# angular momentum, q = subshell occupation, N = 2|kappa| = subshell capacity,
# h = one-electron operator, v_mod = screening potential used in the decoupling.
# Atomic units inside; energy differences are printed in eV.
# Levels: nr = nonrelativistic, sf = spin-free relativistic, bare = two-component with
# bare-nucleus decoupling, 2c = two-component with screened decoupling.
from functools import lru_cache
from itertools import combinations
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh, toeplitz, block_diag
from scipy.special import erf
from scipy.interpolate import CubicSpline
from scipy.integrate import solve_ivp
from sympy import Rational
from sympy.physics.wigner import wigner_3j, gaunt
from pyscf import gto, scf as pyscf_scf

C_LIGHT = 1 / const.fine_structure
EV = const.physical_constants["Hartree energy in eV"][0]
BOHR_FM = const.physical_constants["Bohr radius"][0] * 1e15

# ---------- logarithmic grid and Coulomb multipole kernels ----------
STEP = 0.06
r = np.exp(np.arange(np.log(1e-7), np.log(40.0), STEP))
w = STEP * r


def multipole_kernels(kmax):
    """Matrices U_k with f.U_k.g = double integral of f g r<^k / r>^(k+1).
    In t = ln r the kernel is exp(-(k+1/2)|t-t'|); it is band-limited to the grid."""
    x, gw = np.polynomial.legendre.leggauss(600)
    omega = (x + 1) * np.pi / (2 * STEP)
    gw = gw * np.pi / (2 * STEP)
    cosines = np.cos(np.outer(np.arange(len(r)) * STEP, omega))
    scale = STEP * np.sqrt(r)
    kernels = []
    for k in range(kmax + 1):
        a = k + 0.5
        column = cosines @ (gw * 2 * a / (a * a + omega**2)) / np.pi
        kernels.append(scale[:, None] * toeplitz(column) * scale[None, :])
    return kernels


U = multipole_kernels(6)


def ell(kappa):
    return kappa if kappa > 0 else -kappa - 1


@lru_cache(None)
def gamma(ka, kb, k):
    """Exchange coefficient: squared 3j symbol (ja k jb; 1/2 0 -1/2)."""
    ja, jb = Rational(2 * abs(ka) - 1, 2), Rational(2 * abs(kb) - 1, 2)
    half = Rational(1, 2)
    return float(wigner_3j(ja, k, jb, half, 0, -half) ** 2)


class Basis:
    """Orthonormalized radial Gaussians for each l, with exchange integrals."""

    def __init__(self, exponents, exchange=True):
        self.P, self.dP, self.T, self.X, self.tri = [], [], [], {}, []
        for l, z in enumerate(exponents):
            z = np.asarray(z)
            f = r[:, None] ** (l + 1) * np.exp(-np.outer(r**2, z))
            f = f / np.sqrt((w[:, None] * f * f).sum(0))
            df = f * ((l + 1) / r[:, None] - 2 * np.outer(r, z))
            overlap = f.T @ (w[:, None] * f)
            c = np.linalg.inv(np.linalg.cholesky(overlap)).T
            p, dp = f @ c, df @ c
            self.P.append(p)
            self.dP.append(dp)
            # This form of the kinetic energy has an integrand that vanishes at r = 0.
            d = (-2 * np.outer(r, z) * f) @ c
            self.T.append(0.5 * d.T @ (w[:, None] * d))
            i, j = np.tril_indices(len(z))
            self.tri.append((i, j, np.where(i == j, 1.0, 2.0)))
        if not exchange:
            return
        for la in range(len(exponents)):
            for lb in range(la, len(exponents)):
                na, nb = self.P[la].shape[1], self.P[lb].shape[1]
                prod = (self.P[la][:, :, None] * self.P[lb][:, None, :]).reshape(len(r), -1)
                ia, ja = (x[:, None] for x in self.tri[la][:2])
                ib, jb = self.tri[lb][:2]
                for k in range(lb - la, la + lb + 1, 2):
                    m = (prod.T @ (U[k] @ prod)).reshape(na, nb, na, nb)
                    # symmetric densities need only the symmetrized lower triangles
                    self.X[la, lb, k] = 0.5 * (m[ia, ib, ja, jb] + m[ia, jb, ja, ib])

    def mat(self, l, v):
        return self.P[l].T @ ((w * v)[:, None] * self.P[l])

    def small_mat(self, l, kappa, v):
        d = self.dP[l] + kappa * self.P[l] / r[:, None]
        return d.T @ ((w * v)[:, None] * d) / (4 * C_LIGHT**2)


def decouple(T, V, W):
    """Exact two-component operator from the kinetically balanced Dirac matrix."""
    n = len(T)
    metric = block_diag(np.eye(n), T / (2 * C_LIGHT**2))
    _, vec = eigh(np.block([[V, T], [T, W - T]]), metric)
    X = np.linalg.solve(vec[:n, n:].T, vec[n:, n:].T).T
    S = np.eye(n) + X.T @ T @ X / (2 * C_LIGHT**2)
    L = V + T @ X + X.T @ T + X.T @ (W - T) @ X
    s, u = np.linalg.eigh((S + S.T) / 2)
    R = (u / np.sqrt(s)) @ u.T
    H = R @ L @ R
    return (H + H.T) / 2


def one_electron(B, kappas, vnuc, vmod, level):
    h = {}
    for kap in kappas:
        l = ell(kap)
        if level == "nr":
            h[kap] = B.T[l] + B.mat(l, vnuc)
            continue
        screen = 0 * vmod if level == "bare" else vmod
        v = vnuc + screen
        if level == "sf":
            W = (l * B.small_mat(l, l, v) + (l + 1) * B.small_mat(l, -l - 1, v)) / (2 * l + 1)
        else:
            W = B.small_mat(l, kap, v)
        h[kap] = decouple(B.T[l], B.mat(l, v), W) - B.mat(l, screen)
    return h


# ---------- configuration energy and self-consistency ----------
def density(B, D):
    return sum(((B.P[ell(k)] @ d) * B.P[ell(k)]).sum(1) for k, d in D.items())


def field(B, D, targets):
    """Direct minus exchange mean field of density matrices D on the target blocks."""
    v = U[0] @ density(B, D) / w
    direct = {l: B.mat(l, v) for l in {ell(k) for k in targets}}
    G = {k: direct[ell(k)].copy() for k in targets}
    exchange = {k: np.zeros(len(B.tri[ell(k)][0])) for k in targets}
    packed = {}
    for s, d in D.items():
        i, j, factor = B.tri[ell(s)]
        packed[s] = factor * d[i, j]
    for (la, lb, k), X in B.X.items():
        for lt, ls, M in ([(la, lb, X)] if la == lb else [(la, lb, X), (lb, la, X.T)]):
            src = [s for s in D if ell(s) == ls]
            tgt = [t for t in targets if ell(t) == lt]
            if not src or not tgt:
                continue
            Y = M @ np.column_stack([packed[s] for s in src])
            for t in tgt:
                exchange[t] += Y @ np.array([gamma(t, s, k) for s in src])
    for t in targets:
        i, j, _ = B.tri[ell(t)]
        K = np.zeros_like(G[t])
        K[i, j] = exchange[t]
        K[j, i] = exchange[t]
        G[t] -= K
    return G


def density_matrices(C, occ):
    return {k: (C[k][:, :len(q)] * np.array(q, float)) @ C[k][:, :len(q)].T
            for k, q in occ.items()}


def evaluate(B, h, occ, C):
    """Energy of the jj configuration and the effective Fock matrices."""
    D = density_matrices(C, occ)
    G = field(B, D, list(occ))
    energy = sum(np.sum(D[k] * (h[k] + G[k] / 2)) for k in occ)
    F = {}
    for kap, q in occ.items():
        F[kap] = h[kap] + G[kap]
        N, qa, a = 2 * abs(kap), q[-1], len(q) - 1
        if qa < N:
            s, t = (qa - N) / (N - 1), qa / (N - 1)
            orb = C[kap][:, a]
            g = field(B, {kap: np.outer(orb, orb)}, [kap])[kap]
            energy += 0.5 * qa * s * orb @ g @ orb
            mask = np.zeros_like(g)
            mask[a, a:] = mask[a:, a] = s
            mask[a, :a] = mask[:a, a] = t
            F[kap] = F[kap] + C[kap] @ (mask * (C[kap].T @ g @ C[kap])) @ C[kap].T
        F[kap] = (F[kap] + F[kap].T) / 2
    return energy, F, D


def solve(B, h, occ, start):
    F, history = start, []
    for _ in range(100):
        C = {k: np.linalg.eigh(F[k])[1] for k in occ}
        energy, F, D = evaluate(B, h, occ, C)
        err = np.concatenate([((F[k] @ D[k] - D[k] @ F[k]) / (2 * abs(k))).ravel()
                              for k in occ])
        if np.abs(err).max() < 1e-5:
            eps = {k: np.diag(C[k].T @ F[k] @ C[k]) for k in occ}
            return dict(E=energy, C=C, F=F, D=D, eps=eps)
        history = (history + [(F, err)])[-8:]
        n = len(history)
        A = np.zeros((n + 1, n + 1))
        A[:n, :n] = [[x[1] @ y[1] for y in history] for x in history]
        A[:n, :n] /= A[:n, :n].max()
        A[n, :n] = A[:n, n] = 1
        coef = np.linalg.lstsq(A, np.eye(n + 1)[n], rcond=None)[0][:n]
        F = {k: sum(c * x[0][k] for c, x in zip(coef, history)) for k in occ}
    raise RuntimeError("self-consistency not reached")


def thomas_fermi_screening(Z):
    return Z / r * (1 - 1 / (1 + 0.6057 * r * Z ** (1 / 3)) ** 2)


def guess(B, h, v):
    return {k: h[k] + B.mat(ell(k), v) for k in h}


# ---------- explicit determinants in the m scheme ----------
def spinor(kap, m2):
    """(m_l, amplitude) for spin up and spin down; m2 = 2m."""
    l, m = ell(kap), m2 / 2
    plus = np.sqrt((l + m + 0.5) / (2 * l + 1))
    minus = np.sqrt((l - m + 0.5) / (2 * l + 1))
    up, down = (plus, minus) if kap < 0 else (-minus, plus)
    return ((m2 - 1) // 2, up), ((m2 + 1) // 2, down)


@lru_cache(None)
def multipole(k, a, c):
    """Matrix element of the Racah tensor C_kq between spinors a and c."""
    q = (a[1] - c[1]) // 2
    if abs(q) > k:
        return 0.0
    total = 0.0
    for (ma, xa), (mc, xc) in zip(spinor(*a), spinor(*c)):
        if abs(xa * xc) > 1e-12:
            total += xa * xc * (-1) ** ma * float(gaunt(ell(a[0]), k, ell(c[0]), -ma, q, mc))
    return total * np.sqrt(4 * np.pi / (2 * k + 1))


def coulomb(a, b, c, d, radial):
    if a[1] + b[1] != c[1] + d[1]:
        return 0.0
    return sum(multipole(k, a, c) * multipole(k, d, b) * radial(k, a[0], c[0], b[0], d[0])
               for k in range(0, 2 * ell(a[0]) + 1, 2))


slater = {0: 1.0, 2: 0.47, 4: 0.31}          # arbitrary radial integrals for the test
trial = lambda k, *kappas: slater[k]
d5 = [(-3, m) for m in range(-5, 6, 2)]
d3 = [(2, m) for m in range(-3, 4, 2)]
pair = lambda a, b: coulomb(a, b, a, b, trial) - coulomb(a, b, b, a, trial)
g_same = slater[0] - sum(gamma(-3, -3, k) * slater[k] for k in slater)
g_diff = slater[0] - sum(gamma(2, -3, k) * slater[k] for k in slater)
for hole in d5:
    explicit = sum(pair(a, b) for a, b in combinations([x for x in d5 if x != hole], 2))
    assert abs(explicit - 0.5 * 5 * (5 - 1 / 5) * g_same) < 1e-10
    assert abs(sum(pair(hole, b) for b in d3) - 4 * g_diff) < 1e-10

# ---------- kinetic energy of one steep Gaussian: (l + 3/2) times its exponent ----------
steep = 1.6e7
single = Basis([[steep]] * 4, exchange=False)
for l in range(4):
    assert abs(single.T[l][0, 0] / ((l + 1.5) * steep) - 1) < 1e-7

# ---------- radial code against a three-dimensional calculation: nonrelativistic Cs ----------
cs_exps = [0.012 * 3.0 ** np.arange(0, 14), 0.012 * 3.0 ** np.arange(1, 11),
           0.012 * 3.0 ** np.arange(2, 9)]
cs_basis = Basis(cs_exps)
cs_occ = {-1: [2] * 5 + [1], 1: [2] * 4, -2: [4] * 4, 2: [4] * 2, -3: [6] * 2}
cs_v = thomas_fermi_screening(55)
cs_h = one_electron(cs_basis, cs_occ, -55 / r, cs_v, "nr")
cs_radial = solve(cs_basis, cs_h, cs_occ, guess(cs_basis, cs_h, cs_v))["E"]
mol = gto.M(atom="Cs 0 0 0", spin=1, verbose=0,
            basis={"Cs": [[l, [float(z), 1.0]] for l, zs in enumerate(cs_exps) for z in zs]})
mf = pyscf_scf.ROHF(mol)
mf.init_guess, mf.conv_tol, mf.max_cycle = "atom", 1e-9, 100
cs_3d = mf.kernel()
assert mf.converged and abs(cs_3d - cs_radial) < 1e-4, (cs_3d, cs_radial)

# ---------- superheavy atoms ----------
ratio, lowest = 2.2, 0.015
ranges = [(0, 31), (0, 31), (1, 20), (2, 16)]
exponents = [lowest * ratio ** np.arange(a, b) for a, b in ranges]
B = Basis(exponents)
KAPPAS = [-1, 1, -2, 2, -3, 3, -4]

test_v = -1 / (r + 0.1)
p, dp = B.P[2], B.dP[2]
rad = dp - p / r[:, None]
scalar = (rad.T @ ((w * test_v)[:, None] * rad)
          + 6 * p.T @ ((w * test_v / r**2)[:, None] * p)) / (4 * C_LIGHT**2)
average = (2 * B.small_mat(2, 2, test_v) + 3 * B.small_mat(2, -3, test_v)) / 5
assert np.allclose(scalar, average, rtol=1e-8, atol=1e-8 * np.abs(scalar).max())


def config(s7=0, p1=0, p3=0, d3=4, d5=6):
    top = lambda q: [q] if q else []
    return {-1: [2] * 6 + top(s7), 1: [2] * 5 + top(p1), -2: [4] * 5 + top(p3),
            2: [4] * 3 + [d3], -3: [6] * 3 + [d5], 3: [6] * 2, -4: [8] * 2}


def nucleus(Z, A):
    rms_fm = 0.836 * A ** (1 / 3) + 0.570
    xi = 1.5 / (rms_fm / BOHR_FM) ** 2
    return -Z * erf(np.sqrt(xi) * r) / r, rms_fm


def model_potential(Z, vnuc, occ):
    assert sum(map(sum, occ.values())) == Z
    v = thomas_fermi_screening(Z)
    h = one_electron(B, KAPPAS, vnuc, v, "2c")
    rho = density(B, solve(B, h, occ, guess(B, h, v))["D"])
    return U[0] @ rho / w - (3 * np.abs(rho) / (4 * np.pi**2 * r**2)) ** (1 / 3)


def mean_radius(res, kap, index):
    f = B.P[ell(kap)] @ res["C"][kap][:, index]
    return np.sum(w * r * f * f)


def flerovium_ci(h, res, occ):
    """Two 7p electrons outside the closed core, in orbitals of 7p1/2 7p3/2."""
    core = {k: (q[:-1] if k in (1, -2) else q) for k, q in occ.items()}
    G = field(B, density_matrices(res["C"], core), [1, -2])
    vec = {k: res["C"][k][:, 5] for k in (1, -2)}
    e = {k: vec[k] @ (h[k] + G[k]) @ vec[k] for k in vec}
    f = {k: B.P[1] @ vec[k] for k in vec}
    if np.sum(w * f[1] * f[-2]) < 0:
        f[-2] = -f[-2]
    radial = lambda k, a, c, b, d: (f[a] * f[c]) @ U[k] @ (f[b] * f[d])
    H12 = np.sqrt(2) / 5 * radial(2, 1, -2, 1, -2)
    H = np.array([[2 * e[1] + radial(0, 1, 1, 1, 1), H12],
                  [H12, 2 * e[-2] + radial(0, -2, -2, -2, -2)
                   + radial(2, -2, -2, -2, -2) / 5]])
    val, u = np.linalg.eigh(H)
    return dict(E0=val[0], weight=u[0, 0] ** 2, split=e[-2] - e[1], H12=H12,
                gap=H[1, 1] - H[0, 0], e=e, radial=radial)


atoms = {"Rg": (111, 281), "Cn": (112, 285), "Fl": (114, 289)}
ground = {"Rg": config(s7=2, d5=5), "Cn": config(s7=2), "Fl": config(s7=2, p1=2)}
LEVELS = ["nr", "sf", "bare", "2c"]
jobs = {"Rg": {"d9s2": ground["Rg"], "d10s1": config(s7=1)},
        "Cn": {"neutral": ground["Cn"], "d-hole": config(s7=2, d5=5), "s-hole": config(s7=1)},
        "Fl": {"closed": ground["Fl"], "open": config(s7=2, p1=1, p3=1)}}
E, keep, ci, nuc, mod, ham, radii_fm = {}, {}, {}, {}, {}, {}, {}
for name, (Z, A) in atoms.items():
    nuc[name], radii_fm[name] = nucleus(Z, A)
    mod[name] = model_potential(Z, nuc[name], ground[name])
    for level in LEVELS:
        h = one_electron(B, KAPPAS, nuc[name], mod[name], level)
        ham[name, level] = h
        start = guess(B, h, mod[name])
        for label, occ in jobs[name].items():
            res = solve(B, h, occ, start)
            start = res["F"]
            E[name, level, label] = res["E"]
            keep[name, level, label] = res
            if label == "open":
                ci[level] = flerovium_ci(h, res, occ)
d3_hole = solve(B, ham["Cn", "2c"], config(s7=2, d3=3), keep["Cn", "2c", "neutral"]["F"])["E"]

# Decoupled eigenvalues against direct integration of the Dirac equation (Fl model potential)
fl_v = nuc["Fl"] + mod["Fl"]
rv = CubicSpline(np.log(r), r * fl_v)


def dirac_mismatch(energy, kap):
    def rhs(t, y):
        x = np.exp(t)
        u = x * energy - float(rv(t))
        return [-kap * y[0] + (u + 2 * C_LIGHT**2 * x) / C_LIGHT * y[1],
                kap * y[1] - u / C_LIGHT * y[0]]
    r0, rm, r1 = 1e-6, 2.5, 30.0
    u0 = energy - float(rv(np.log(r0))) / r0
    n = 2 * abs(kap) + 1
    y0 = ([1.0, -u0 * r0 / (C_LIGHT * n)] if kap < 0
          else [(u0 + 2 * C_LIGHT**2) * r0 / (C_LIGHT * n), 1.0])
    y1 = [1e-10, -1e-10 * np.sqrt(-2 * energy) / (2 * C_LIGHT)]
    ends = []
    for ta, y in ((r0, y0), (r1, y1)):
        sol = solve_ivp(rhs, (np.log(ta), np.log(rm)), y, method="DOP853",
                        rtol=1e-9, atol=1e-30)
        P, Q = sol.y[0, -1], C_LIGHT * sol.y[1, -1]
        ends.append(np.array([P, Q]) / np.hypot(P, Q))
    return ends[0][0] * ends[1][1] - ends[0][1] * ends[1][0]


CUT = 3.2e6                 # for comparison: the same basis without steeper functions
cut_basis = Basis([z[z < CUT] for z in exponents[:2]], exchange=False)
dirac_errors, cut_errors = {}, {}
for label, kap, index in (("7s", -1, 6), ("7p1/2", 1, 5), ("6d5/2", -3, 3)):
    l = ell(kap)
    e0 = np.linalg.eigvalsh(ham["Fl", "2c"][kap] + B.mat(l, mod["Fl"]))[index]
    delta = 2e-3
    lo, hi = dirac_mismatch(e0 - delta, kap), dirac_mismatch(e0 + delta, kap)
    assert e0 < 0 and lo * hi < 0, (label, e0, lo, hi)
    e_dirac = e0 - delta * (hi + lo) / (hi - lo)
    dirac_errors[label] = e0 - e_dirac
    if l < 2:
        cut = decouple(cut_basis.T[l], cut_basis.mat(l, fl_v),
                       cut_basis.small_mat(l, kap, fl_v))
        cut_errors[label] = np.linalg.eigvalsh(cut)[index] - e_dirac
assert max(map(abs, dirac_errors.values())) < 5e-4, (dirac_errors, cut_errors)

# Stationarity of the open d shell under finite closed-open and open-virtual rotations
rg, theta, slopes = keep["Rg", "2c", "d9s2"], 1e-3, []
for i, j in ((2, 3), (3, 4)):
    values = []
    for angle in (theta, -theta):
        C = {k: c.copy() for k, c in rg["C"].items()}
        a, b = C[-3][:, i].copy(), C[-3][:, j].copy()
        C[-3][:, i] = np.cos(angle) * a + np.sin(angle) * b
        C[-3][:, j] = np.cos(angle) * b - np.sin(angle) * a
        values.append(evaluate(B, ham["Rg", "2c"], ground["Rg"], C)[0])
    slopes.append(abs(values[0] - values[1]) / (2 * theta))
assert max(slopes) < 1e-3, slopes

# Fl: all determinants of two electrons in the six 7p spinors
full = ci["2c"]
spinors = [(1, m) for m in (-1, 1)] + [(-2, m) for m in (-3, -1, 1, 3)]
dets = list(combinations(spinors, 2))
H = np.array([[coulomb(a, b, c, d, full["radial"]) - coulomb(a, b, d, c, full["radial"])
               for c, d in dets] for a, b in dets])
H += np.diag([full["e"][a[0]] + full["e"][b[0]] for a, b in dets])
levels, vectors = np.linalg.eigh(H)
assert abs(levels[0] - full["E0"]) < 1e-8
assert abs(vectors[0, 0] ** 2 - full["weight"]) < 1e-6
assert np.ptp(levels[1:4]) < 1e-8 and np.ptp(levels[4:9]) < 1e-8
assert levels[4] - levels[3] > 1e-4

# Physical claims
rg_gap = {v: (E["Rg", v, "d10s1"] - E["Rg", v, "d9s2"]) * EV for v in LEVELS}
ip_d = {v: (E["Cn", v, "d-hole"] - E["Cn", v, "neutral"]) * EV for v in LEVELS}
ip_s = {v: (E["Cn", v, "s-hole"] - E["Cn", v, "neutral"]) * EV for v in LEVELS}
fl_gap = {v: (E["Fl", v, "open"] - E["Fl", v, "closed"]) * EV for v in LEVELS}
ip_d3 = (d3_hole - E["Cn", "2c", "neutral"]) * EV
weights = {v: ci[v]["weight"] for v in LEVELS}
summary = (rg_gap, ip_d, ip_s, fl_gap, weights)
for v in ("bare", "2c"):
    assert rg_gap[v] > 0 and ip_d[v] < ip_s[v], summary
    assert fl_gap[v] > 0 and weights[v] > 0.9, summary
assert ip_d["2c"] < ip_d3
assert rg_gap["nr"] < 0 and ip_s["nr"] < ip_d["nr"] and fl_gap["nr"] < 0, summary
assert abs(weights["sf"] - 2 / 3) < 0.02 and abs(weights["nr"] - 2 / 3) < 0.02, summary
cn = {v: keep["Cn", v, "neutral"] for v in LEVELS}
assert mean_radius(cn["2c"], -1, 6) < mean_radius(cn["nr"], -1, 6)
assert mean_radius(cn["2c"], -3, 3) > mean_radius(cn["nr"], -3, 3)

print("Levels: nr nonrelativistic, sf spin-free, bare/2c two-component")
print("Gaussian exponents: lowest %.3f bohr^-2, ratio %.1f" % (lowest, ratio))
print("Functions for s, p, d, f:", [x.shape[1] for x in B.P])
print("Largest s and p exponent: %.2e bohr^-2" % exponents[0][-1])
for name, (Z, A) in atoms.items():
    print("%s: Z=%d, A=%d, nuclear rms radius %.3f fm" % (name, Z, A, radii_fm[name]))
print("Cs check, radial energy: %.6f hartree" % cs_radial)
print("Cs check, 3D minus radial: %.1e hartree" % (cs_3d - cs_radial))
for label, value in dirac_errors.items():
    print("Fl %s eigenvalue minus Dirac integration: %.1e hartree" % (label, value))
for label, value in cut_errors.items():
    print("  %s, exponents cut at %.1e bohr^-2: %.1e hartree" % (label, CUT, value))
print("Largest d-hole rotation slope: %.1e hartree/rad" % max(slopes))
for v in LEVELS:
    print("Rg %-4s E(d10s1)-E(d9s2): %.3f eV" % (v, rg_gap[v]))
for v in LEVELS:
    print("Cn %-4s ionization 6d5/2: %.3f eV, 7s: %.3f eV" % (v, ip_d[v], ip_s[v]))
print("Cn 2c   ionization 6d3/2: %.3f eV" % ip_d3)
for v in ("nr", "sf", "2c"):
    x = cn[v]["eps"]
    print("Cn %-4s orbital energies 7s, 6d3/2, 6d5/2: %.3f, %.3f, %.3f eV"
          % (v, x[-1][6] * EV, x[2][3] * EV, x[-3][3] * EV))
    print("Cn %-4s mean radii 7s, 6d3/2, 6d5/2: %.3f, %.3f, %.3f bohr"
          % (v, mean_radius(cn[v], -1, 6), mean_radius(cn[v], 2, 3),
             mean_radius(cn[v], -3, 3)))
for v in LEVELS:
    print("Fl %-4s E(7p1/2 7p3/2 average)-E(7p1/2^2): %.3f eV" % (v, fl_gap[v]))
for v in LEVELS:
    print("Fl %-4s 7p splitting: %.3f eV, J=0 weight of 7p1/2^2: %.4f"
          % (v, ci[v]["split"] * EV, weights[v]))
print("Fl 2c   J=0 coupling H12: %.3f eV, H22-H11: %.3f eV"
      % (full["H12"] * EV, full["gap"] * EV))
print("Fl 2c   CI excitation to J=1: %.3f eV, to J=2: %.3f eV"
      % ((levels[1] - levels[0]) * EV, (levels[4] - levels[0]) * EV))
print("all tests passed")
```

Output:

```
Levels: nr nonrelativistic, sf spin-free, bare/2c two-component
Gaussian exponents: lowest 0.015 bohr^-2, ratio 2.2
Functions for s, p, d, f: [31, 31, 19, 14]
Largest s and p exponent: 2.81e+08 bohr^-2
Rg: Z=111, A=281, nuclear rms radius 6.046 fm
Cn: Z=112, A=285, nuclear rms radius 6.072 fm
Fl: Z=114, A=289, nuclear rms radius 6.097 fm
Cs check, radial energy: -7530.158685 hartree
Cs check, 3D minus radial: -3.0e-07 hartree
Fl 7s eigenvalue minus Dirac integration: 2.8e-04 hartree
Fl 7p1/2 eigenvalue minus Dirac integration: 2.0e-04 hartree
Fl 6d5/2 eigenvalue minus Dirac integration: 4.7e-04 hartree
  7s, exponents cut at 3.2e+06 bohr^-2: 7.1e-03 hartree
  7p1/2, exponents cut at 3.2e+06 bohr^-2: 1.0e-03 hartree
Largest d-hole rotation slope: 1.2e-05 hartree/rad
Rg nr   E(d10s1)-E(d9s2): -6.240 eV
Rg sf   E(d10s1)-E(d9s2): 1.727 eV
Rg bare E(d10s1)-E(d9s2): 2.837 eV
Rg 2c   E(d10s1)-E(d9s2): 2.742 eV
Cn nr   ionization 6d5/2: 16.798 eV, 7s: 6.239 eV
Cn sf   ionization 6d5/2: 11.509 eV, 7s: 11.449 eV
Cn bare ionization 6d5/2: 10.314 eV, 7s: 11.649 eV
Cn 2c   ionization 6d5/2: 10.435 eV, 7s: 11.653 eV
Cn 2c   ionization 6d3/2: 13.367 eV
Cn nr   orbital energies 7s, 6d3/2, 6d5/2: -6.480, -18.942, -18.942 eV
Cn nr   mean radii 7s, 6d3/2, 6d5/2: 3.644, 1.637, 1.637 bohr
Cn sf   orbital energies 7s, 6d3/2, 6d5/2: -12.039, -13.246, -13.246 eV
Cn sf   mean radii 7s, 6d3/2, 6d5/2: 2.514, 1.728, 1.728 bohr
Cn 2c   orbital energies 7s, 6d3/2, 6d5/2: -12.262, -15.346, -12.023 eV
Cn 2c   mean radii 7s, 6d3/2, 6d5/2: 2.500, 1.642, 1.796 bohr
Fl nr   E(7p1/2 7p3/2 average)-E(7p1/2^2): -0.346 eV
Fl sf   E(7p1/2 7p3/2 average)-E(7p1/2^2): -0.345 eV
Fl bare E(7p1/2 7p3/2 average)-E(7p1/2^2): 3.741 eV
Fl 2c   E(7p1/2 7p3/2 average)-E(7p1/2^2): 3.667 eV
Fl nr   7p splitting: 0.004 eV, J=0 weight of 7p1/2^2: 0.6678
Fl sf   7p splitting: 0.009 eV, J=0 weight of 7p1/2^2: 0.6695
Fl bare 7p splitting: 6.066 eV, J=0 weight of 7p1/2^2: 0.9935
Fl 2c   7p splitting: 5.952 eV, J=0 weight of 7p1/2^2: 0.9931
Fl 2c   J=0 coupling H12: 0.774 eV, H22-H11: 9.239 eV
Fl 2c   CI excitation to J=1: 3.262 eV, to J=2: 3.679 eV
all tests passed
```
